# Power Factor Maximum of a Parabolic Band with Acoustic Phonon Scattering: test program

```python
"""Power factor of one parabolic band with acoustic deformation scattering.

Result under test: with eta = mu/kT (mu from the band edge),
  sigma = sigma0*F0, |S| = (k/e)*(2*F1/F0 - eta),
  sigma0 = 2*Nv*e^2*hbar*C/(3*pi*m_I*Xi^2),
and S^2*sigma has one maximum, near eta = 0.67 with |S| near 167 uV/K.
F0, F1: Fermi integrals without gamma prefactor; Nv: valley number;
C: elastic constant; Xi: deformation potential; m_I: inertial mass.
SI units inside the program; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence, expit

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
eps0 = const.epsilon_0
nodes, weights = np.polynomial.legendre.leggauss(240)

# Rough typical parameters of an n-type bismuth-telluride-like film
T, valleys, mass = 300.0, 6, 0.3 * m0
elastic, defpot, gap = 70e9, 20 * e, 0.15 * e
density, kappa_lattice = 7800.0, 1.2
eps_static, eps_high = 200.0, 80.0
thickness, contact = 10e-6, 1e-11      # m, ohm m^2 per contact
T_hot = 400.0
mass_ratio = 5.0                       # trial anisotropy of a valley
kT = kB * T


def F0(eta):
    return np.logaddexp(0, eta)


def F1(eta):
    return -spence(1 + np.exp(eta))


def seebeck_reduced(eta):
    return 2 * F1(eta) / F0(eta) - eta


def G(eta):
    return 2 * F0(eta)**2 / expit(eta) - 2 * F1(eta) - eta * F0(eta)


def moments(eta, kernel=lambda x: x):
    """Transport integrals from their definition, by quadrature."""
    upper = max(eta, 0) + 45
    x = 0.5 * upper * (nodes + 1)
    w = 0.5 * upper * weights * kernel(x) / (4 * np.cosh((x - eta) / 2)**2)
    return [np.sum(w * (x - eta)**j) for j in range(3)]


def power_reduced(eta, kernel=lambda x: x):
    i0, i1, _ = moments(eta, kernel)
    return i1**2 / i0


def optimum(kernel=lambda x: x):
    fit = minimize_scalar(lambda y: -power_reduced(y, kernel),
                          bounds=(-3, 6), method="bounded",
                          options={"xatol": 1e-9})
    i0, i1, _ = moments(fit.x, kernel)
    return fit.x, i1 / i0, -fit.fun


def dos(E, m=mass):
    """States per energy and volume, one spin and one valley."""
    return (2 * m)**1.5 * np.sqrt(E) / (4 * np.pi**2 * hbar**3)


def acoustic_rate(E, m=mass):
    return 2 * np.pi / hbar * defpot**2 * kT / elastic * dos(E, m)


def sigma_prefactor(m_inertial):
    return (2 * valleys * e**2 * hbar * elastic
            / (3 * np.pi * m_inertial * defpot**2))


def carriers(eta, temp=T):
    top = np.sqrt(max(eta, 0) + 45)
    y = 0.5 * top * (nodes + 1)
    half = np.sum(0.5 * top * weights * 2 * y**2 * expit(eta - y**2))
    nc = 2 * valleys * (mass * kB * temp / (2 * np.pi * hbar**2))**1.5
    return nc * 2 / np.sqrt(np.pi) * half


# --- Optimum: direct maximization against the analytic condition
eta_opt = brentq(G, -1, 3, xtol=1e-13)
eta_direct, s_direct, p_max = optimum()
s_opt = seebeck_reduced(eta_opt)
assert abs(eta_opt - eta_direct) < 1e-5
assert abs(s_opt - s_direct) < 1e-5
S_opt = kB / e * s_opt
assert abs(eta_opt - 0.67) < 0.005 and abs(S_opt * 1e6 - 167) < 0.5
condition_left = eta_opt + 2 * F1(eta_opt) / F0(eta_opt)
condition_right = 2 * (1 + np.exp(-eta_opt)) * F0(eta_opt)
assert abs(condition_left - condition_right) < 1e-10

# --- Closed integrals, slope formula and positivity of the Seebeck magnitude
step = 1e-4
for y in (-6.0, -2.0, 0.0, 0.67, 3.0, 9.0):
    i0, i1, _ = moments(y)
    assert abs(i0 / F0(y) - 1) < 1e-9
    assert abs(i1 / i0 - seebeck_reduced(y)) < 1e-8 and i1 > 0
    slope = (np.log(power_reduced(y + step))
             - np.log(power_reduced(y - step))) / (2 * step)
    formula = expit(y) * G(y) / (seebeck_reduced(y) * F0(y)**2)
    assert abs(slope - formula) < 1e-6
    entropy = F0(y) - y * expit(y)
    sf_slope = (moments(y + step)[1] - moments(y - step)[1]) / (2 * step)
    assert abs(sf_slope - entropy) < 1e-6

# --- Uniqueness: auxiliary function M = G'/f and its slope


def M(y):
    t, u = np.exp(y), np.log1p(np.exp(y))
    return u / expit(y) - y - 2 * u**2 * (1 + t) / t**2


for y in (-5.0, -2.0, -0.5, 0.0, 2.0):
    g_slope = (G(y + step) - G(y - step)) / (2 * step)
    assert abs(g_slope - expit(y) * M(y)) < 1e-6
    t, u = np.exp(y), np.log1p(np.exp(y))
    m_slope = (M(y + step) - M(y - step)) / (2 * step)
    assert abs(m_slope - u / t * (2 * u * (2 + t) / t - 5)) < 1e-6
low = np.linspace(-10, 0, 400)
assert np.all(np.diff(M(low)) < 0) and M(-10.0) > 0 > M(0.0)
high = np.linspace(0, 20, 800)
K_high = np.exp(high) * expit(high) * M(high)
bound = 1 - 3.5 * F0(high) * expit(high)
# small allowance: finite differences approximate the slope of K
assert np.all(np.gradient(K_high, high)[1:-1] <= bound[1:-1] + 1e-3)
assert np.all(bound < 0) and np.all(K_high < 0)
assert abs(G(25.0) + np.pi**2 / 3) < 1e-6
scan = np.array([power_reduced(y) for y in np.linspace(-12, 30, 700)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1

# --- Ellipsoidal valley on a three-dimensional k grid (one octant)
m_t = mass / mass_ratio**(1 / 3)
m_l = m_t * mass_ratio
masses = np.array([m_t, m_t, m_l])
m_inertial = 3 / np.sum(1 / masses)
points = 100
k_max = np.sqrt(2 * masses * 36 * kT) / hbar
axes = [(np.arange(points) + 0.5) * km / points for km in k_max]
cell = np.prod(k_max / points)
kx, ky, kz = np.meshgrid(*axes, indexing="ij", sparse=True)
energy = hbar**2 / 2 * (kx**2 / m_t + ky**2 / m_t + kz**2 / m_l)
state_weight = 8 * cell / (2 * np.pi)**3
for x in (2.0, 4.0):
    width = 0.2 * kT
    delta = (np.exp(-0.5 * ((energy - x * kT) / width)**2)
             / (width * np.sqrt(2 * np.pi)))
    golden = (2 * np.pi / hbar * defpot**2 * kT / elastic
              * state_weight * delta.sum())
    # tolerance covers the finite width of the broadened delta function
    assert abs(golden / acoustic_rate(x * kT) - 1) < 3e-3
occupation = expit(eta_opt - energy / kT)
n_grid = 2 * valleys * state_weight * occupation.sum()
n_opt = carriers(eta_opt)
assert abs(n_grid / n_opt - 1) < 2e-3
window = occupation * (1 - occupation) / kT / acoustic_rate(energy)
sigma_axes = []
for k_axis, m_axis in zip((kx, ky, kz), masses):
    part = (hbar * k_axis / m_axis)**2 * window
    sigma_axes.append(2 * valleys * e**2 * state_weight * part.sum())
    s_grid = np.sum(part * (energy / kT - eta_opt)) / part.sum()
    assert abs(s_grid / s_opt - 1) < 2e-3
sigma_ellipsoid = sigma_prefactor(m_inertial) * F0(eta_opt)
assert abs(np.mean(sigma_axes) / sigma_ellipsoid - 1) < 2e-3

# --- Example at the optimum
sigma0 = sigma_prefactor(mass)
sigma_opt = sigma0 * F0(eta_opt)
pf_opt = S_opt**2 * sigma_opt
mobility = sigma_opt / (e * n_opt)
eta_low = brentq(lambda y: power_reduced(y) - 0.9 * p_max, -3, eta_opt)
eta_high = brentq(lambda y: power_reduced(y) - 0.9 * p_max, eta_opt, 6)
simple = minimize_scalar(lambda y: -(2 - y)**2 * np.exp(y),
                         bounds=(-3, 1.5), method="bounded")
assert abs(simple.x) < 1e-4


def figure_of_merit(eta):
    i0, i1, i2 = moments(eta)
    cond = sigma0 * i0
    kappa_e = cond * T * (kB / e)**2 * (i2 / i0 - (i1 / i0)**2)
    return (cond * (kB / e * i1 / i0)**2 * T
            / (kappa_lattice + kappa_e), kappa_e)


zt_fit = minimize_scalar(lambda y: -figure_of_merit(y)[0],
                         bounds=(-3, 4), method="bounded")
zt_at_opt, kappa_e_opt = figure_of_merit(eta_opt)
assert zt_fit.x < eta_opt

# --- Cooler: equal face temperatures, Joule heat from discretized conduction
cells = 200
dx = thickness / cells
kappa = kappa_lattice + kappa_e_opt
laplace = (np.diag(-2 * np.ones(cells - 1))
           + np.diag(np.ones(cells - 2), 1)
           + np.diag(np.ones(cells - 2), -1))
rise = np.linalg.solve(laplace, -np.ones(cells - 1)
                       * dx**2 / (sigma_opt * kappa))
back_heat = kappa * rise[0] / dx + dx / (2 * sigma_opt)  # per j^2


def best_flux(rc):
    fit = minimize_scalar(
        lambda j: -(S_opt * T * j - (back_heat + rc) * j**2) / 1e7,
        bounds=(0, 2e9), method="bounded", options={"xatol": 1.0})
    return fit.x, -fit.fun * 1e7


j_ideal, q_ideal = best_flux(0.0)
j_real, q_real = best_flux(contact)
q_formula = pf_opt * T**2 / (2 * thickness)
loss = 1 + 2 * contact * sigma_opt / thickness
assert abs(q_ideal / q_formula - 1) < 1e-5
assert abs(q_real / (q_formula / loss) - 1) < 1e-5
assert abs(j_ideal / (S_opt * sigma_opt * T / thickness) - 1) < 1e-3

# --- Neglected effects


def with_holes(eta, temp):
    """Mirror-image valence band; returns S magnitude and power factor."""
    eta_h = -eta - gap / (kB * temp)
    ce, ch = sigma0 * F0(eta), sigma0 * F0(eta_h)
    s = kB / e * (ce * seebeck_reduced(eta)
                  - ch * seebeck_reduced(eta_h)) / (ce + ch)
    return s, s**2 * (ce + ch)


S_bip, pf_bip = with_holes(eta_opt, T)
doping = n_opt - carriers(-eta_opt - gap / kT)
eta_hot = brentq(lambda y: carriers(y, T_hot)
                 - carriers(-y - gap / (kB * T_hot), T_hot) - doping, -3, 4)
S_hot_single = kB / e * seebeck_reduced(eta_hot)
pf_hot_single = S_hot_single**2 * sigma0 * F0(eta_hot)
S_hot, pf_hot = with_holes(eta_hot, T_hot)
assert S_bip < S_opt and S_hot < S_hot_single

# Kane dispersion without the wave-function overlap factor. That factor is
# also first order in E/gap, so leaving it out overstates the power loss.
alpha = kT / gap
eta_kane, s_kane, p_kane = optimum(
    lambda x: x * (1 + alpha * x) / (1 + 2 * alpha * x)**2)


def relaxation_ratio(x, squared_coupling):
    """Angular average with weight 1-cos, relative to acoustic coupling."""
    k2 = 2 * mass * x * kT / hbar**2
    q2 = 2 * k2 * (1 - nodes)
    mean = 0.5 * np.sum(weights * (1 - nodes) * squared_coupling(q2))
    return mean / (defpot**2 * kT / elastic)


def polar(q2):
    return e**2 * kT * (1 / eps_high - 1 / eps_static) / (eps0 * q2)


polar_one = relaxation_ratio(1.0, polar)
polar_two = relaxation_ratio(2.0, polar)
assert abs(polar_one / polar_two - 2) < 1e-9
eta_pol, s_pol, p_pol = optimum(lambda x: x**2 / (x + polar_one))
dn_dmu = (carriers(eta_opt + step) - carriers(eta_opt - step)) / (2*step*kT)
screen2 = e**2 * dn_dmu / (eps_static * eps0)
impurity = relaxation_ratio(
    2.0, lambda q2: doping * (e**2 / (eps_static * eps0 * (q2 + screen2)))**2)
rate_two = acoustic_rate(2 * kT)
k_two = np.sqrt(4 * mass * kT) / hbar
free_path = hbar * k_two / mass / rate_two
phonon = hbar * np.sqrt(elastic / density) * 2 * k_two

mev = 1e3 / e
print(f"inputs: T = {T:.0f} K, valleys = {valleys}, mass = {mass/m0:.2f} m_e")
print(f"elastic constant = {elastic/1e9:.0f} GPa, Xi = {defpot/e:.0f} eV")
print(f"gap = {gap/e:.2f} eV, density = {density/1e3:.1f} g/cm3")
print(f"permittivity: static {eps_static:.0f}, high-freq. {eps_high:.0f}")
print(f"lattice heat conductivity = {kappa_lattice:.1f} W/(m K)")
print(f"film = {thickness*1e6:.0f} um, contact = {contact*1e4:.1e} ohm cm2")
print(f"k/e = {kB/e*1e6:.3f} uV/K, kT = {kT*mev:.2f} meV")
print(f"optimal eta = {eta_opt:.4f}, mu = {eta_opt*kT*mev:.2f} meV")
print(f"F0 = {F0(eta_opt):.4f}, F1 = {F1(eta_opt):.4f}")
print(f"f at band edge = {expit(eta_opt):.4f}")
print(f"condition: left {condition_left:.5f}, right {condition_right:.5f}")
print(f"reduced Seebeck s = {s_opt:.4f}, |S| = {S_opt*1e6:.2f} uV/K")
print(f"maximum of s^2 F0 = {p_max:.4f}")
print(f"nondegenerate estimate: |S| = {2*kB/e*1e6:.2f} uV/K at eta = 0")
print(f"true power at eta = 0: {power_reduced(0)/p_max:.4f} of maximum")
print(f"true |S| at eta = 0: {kB/e*seebeck_reduced(0)*1e6:.2f} uV/K")
print(f"carriers at eta = 0: {carriers(0)/1e6:.3e} cm^-3")
print(f"sigma0 = {sigma0/100:.1f} S/cm, sigma = {sigma_opt/100:.1f} S/cm")
print(f"carriers = {n_opt/1e6:.3e} cm^-3, mobility = {mobility*1e4:.1f} cm2/Vs")
print(f"power factor = {pf_opt*1e4:.2f} uW/(cm K2)")
print(f"90 percent window: eta = {eta_low:.3f} to {eta_high:.3f}")
print(f"window carriers = {carriers(eta_low)/1e6:.2e} to "
      f"{carriers(eta_high)/1e6:.2e} cm^-3")
print(f"window |S| = {kB/e*seebeck_reduced(eta_low)*1e6:.1f} to "
      f"{kB/e*seebeck_reduced(eta_high)*1e6:.1f} uV/K")
print(f"electronic heat conductivity = {kappa_e_opt:.3f} W/(m K)")
print(f"electrons only: zT at power optimum = {zt_at_opt:.3f}")
print(f"electrons only: best zT = {-zt_fit.fun:.3f} at eta = {zt_fit.x:.3f}")
print(f"ideal cooler: {q_ideal/1e4:.0f} W/cm2 at {j_ideal/1e4:.2e} A/cm2")
print(f"with contacts: {q_real/1e4:.0f} W/cm2 at {j_real/1e4:.2e} A/cm2")
print(f"contact loss divisor = {loss:.3f}")
print(f"peak film heating, ideal = {rise.max()*j_ideal**2:.1f} K")
print(f"holes, 300 K: |S| = {S_bip*1e6:.2f} uV/K, "
      f"PF = {pf_bip*1e4:.2f} uW/(cm K2)")
print(f"fixed doping, {T_hot:.0f} K: eta = {eta_hot:.3f}")
print(f"400 K electrons only: |S| = {S_hot_single*1e6:.1f} uV/K, "
      f"PF = {pf_hot_single*1e4:.2f} uW/(cm K2)")
print(f"400 K with holes: |S| = {S_hot*1e6:.1f} uV/K, "
      f"PF = {pf_hot*1e4:.2f} uW/(cm K2)")
print(f"Kane band, no overlap factor: kT/gap = {alpha:.3f}, optimal eta = {eta_kane:.3f}")
print(f"Kane band, no overlap factor: |S| = {kB/e*s_kane*1e6:.1f} uV/K, "
      f"PF ratio = {p_kane/p_max:.3f}")
print(f"unscreened polar/acoustic rate at 2kT = {polar_two:.3f}")
print(f"with unscreened polar: eta = {eta_pol:.3f}, |S| = {kB/e*s_pol*1e6:.1f} uV/K, "
      f"PF ratio = {p_pol/p_max:.3f}")
print(f"impurity/acoustic rate at 2kT = {impurity:.4f}")
print(f"mass ratio {mass_ratio:.0f}: mean PF factor = {mass/m_inertial:.3f}")
print(f"mass ratio {mass_ratio:.0f}: sigma light/heavy axis = "
      f"{sigma_axes[0]/sigma_axes[2]:.2f}")
print(f"acoustic phonon at q=2k, E=2kT: {phonon*mev:.2f} meV")
print(f"hbar/tau at 2kT = {hbar*rate_two*mev:.1f} meV")
print(f"mean free path = {free_path*1e9:.2f} nm, k*l = {k_two*free_path:.2f}")
print("no test failed")
```

It prints:

```
inputs: T = 300 K, valleys = 6, mass = 0.30 m_e
elastic constant = 70 GPa, Xi = 20 eV
gap = 0.15 eV, density = 7.8 g/cm3
permittivity: static 200, high-freq. 80
lattice heat conductivity = 1.2 W/(m K)
film = 10 um, contact = 1.0e-07 ohm cm2
k/e = 86.173 uV/K, kT = 25.85 meV
optimal eta = 0.6681, mu = 17.27 meV
F0 = 1.0820, F1 = 1.4095
f at band edge = 0.6611
condition: left 3.27341, right 3.27341
reduced Seebeck s = 1.9372, |S| = 166.93 uV/K
maximum of s^2 F0 = 4.0603
nondegenerate estimate: |S| = 172.35 uV/K at eta = 0
true power at eta = 0: 0.9614 of maximum
true |S| at eta = 0: 204.50 uV/K
carriers at eta = 0: 1.893e+19 cm^-3
sigma0 = 859.8 S/cm, sigma = 930.3 S/cm
carriers = 3.115e+19 cm^-3, mobility = 186.4 cm2/Vs
power factor = 25.93 uW/(cm K2)
90 percent window: eta = -0.408 to 1.933
window carriers = 1.36e+19 to 6.74e+19 cm^-3
window |S| = 230.7 to 114.6 uV/K
electronic heat conductivity = 0.470 W/(m K)
electrons only: zT at power optimum = 0.466
electrons only: best zT = 0.503 at eta = -0.110
ideal cooler: 1167 W/cm2 at 4.66e+04 A/cm2
with contacts: 984 W/cm2 at 3.93e+04 A/cm2
contact loss divisor = 1.186
peak film heating, ideal = 17.5 K
holes, 300 K: |S| = 165.65 uV/K, PF = 25.57 uW/(cm K2)
fixed doping, 400 K: eta = 0.101
400 K electrons only: |S| = 198.4 uV/K, PF = 25.21 uW/(cm K2)
400 K with holes: |S| = 186.8 uV/K, PF = 22.71 uW/(cm K2)
Kane band, no overlap factor: kT/gap = 0.172, optimal eta = -0.368
Kane band, no overlap factor: |S| = 189.2 uV/K, PF ratio = 0.306
unscreened polar/acoustic rate at 2kT = 0.182
with unscreened polar: eta = 0.957, |S| = 163.9 uV/K, PF ratio = 0.968
impurity/acoustic rate at 2kT = 0.0175
mass ratio 5: mean PF factor = 1.254
mass ratio 5: sigma light/heavy axis = 5.00
acoustic phonon at q=2k, E=2kT: 2.52 meV
hbar/tau at 2kT = 18.9 meV
mean free path = 8.56 nm, k*l = 5.46
no test failed
```
